# Why a small force does not guarantee a converged geometry: a program that tests the result

```python
# Result under test: a force threshold f fixes a geometry only through the
# curvature. Bond error = f/k; sliding error = n*f/K for small errors, and
# there is no bound on the error where the curvature is not positive.
# Model: two layers, n = 2 atoms each, moving along one line.
#   b = stretch of the Morse bond in a layer, k = 2*D*beta^2 its curvature
#   s = difference of the layer centres, with energy U/2*(1-cos(2*pi*s/a))
#   K = U/2*(2*pi/a)^2, the sliding curvature per cell
# Positions are displacements from the minimum. Units: eV and angstrom.
import numpy as np
from scipy.optimize import brentq

D, beta, U, a, n = 5.0, 2.0, 0.02, 2.5, 2
f = 0.01
q = 2 * np.pi / a
k = 2 * D * beta**2
K = U / 2 * q**2
slide_vec = np.array([-0.5, -0.5, 0.5, 0.5])
trans_vec = np.ones(4) / 2


def energy(x, barrier=U):
    s = slide_vec @ x
    bonds = np.array([x[1] - x[0], x[3] - x[2]])
    morse = D * np.sum((1 - np.exp(-beta * bonds))**2)
    return morse + barrier / 2 * (1 - np.cos(q * s))


def forces(x, barrier=U):
    s = slide_vec @ x
    bonds = np.array([x[1] - x[0], x[3] - x[2]])
    decay = np.exp(-beta * bonds)
    t = 2 * D * beta * decay * (1 - decay)
    bond_part = np.array([t[0], -t[0], t[1], -t[1]])
    return bond_part - barrier / 2 * q * np.sin(q * s) * slide_vec


def hessian(x, h=1e-4):
    cols = [-(forces(x + h * v) - forces(x - h * v)) / (2 * h)
            for v in np.eye(4)]
    H = np.array(cols)
    return (H + H.T) / 2


def geometry(b, s):
    return np.array([-s - b, -s + b, s - b, s + b]) / 2


def max_force(x, barrier=U):
    return np.max(np.abs(forces(x, barrier)))


# Analytic forces against differences of the energy
rng = np.random.default_rng(4)
for _ in range(10):
    x = rng.uniform(-0.2, 0.2, 4)
    numeric = [-(energy(x + 1e-5 * v) - energy(x - 1e-5 * v)) / 2e-5
               for v in np.eye(4)]
    assert np.allclose(numeric, forces(x), atol=1e-6)

# Curvatures from diagonalization against the formulas
eig = np.linalg.eigvalsh(hessian(np.zeros(4)))
assert np.allclose(eig, [0, K, 2 * k, 2 * k], rtol=1e-5, atol=1e-6)


# Errors found from the full forces
def bond_error(f0):
    return brentq(lambda b: max_force(geometry(b, 0)) - f0, 0, 0.1,
                  xtol=1e-14)


def slide_error(f0, lo=0.0, hi=a / 4):
    return brentq(lambda s: max_force(geometry(0, s)) - f0, lo, hi,
                  xtol=1e-14)


small = 1e-4
assert abs(bond_error(small) / (small / k) - 1) < 1e-4
assert abs(slide_error(small) / (n * small / K) - 1) < 1e-4
b_err, s_err = bond_error(f), slide_error(f)
s_upper = slide_error(f, a / 4, a / 2)
assert abs(b_err / (f / k) - 1) < 2e-3
assert abs(s_err - np.arcsin(n * f * a / (np.pi * U)) / q) < 1e-9
assert abs(s_upper - (a / 2 - s_err)) < 1e-9
e_bond = energy(geometry(b_err, 0)) / 2
e_slide = energy(geometry(0, s_err))
assert abs(e_bond / (f**2 / (2 * k)) - 1) < 5e-3
e_small = energy(geometry(0, slide_error(1e-3)))
assert abs(e_small / ((n * 1e-3)**2 / (2 * K)) - 1) < 1e-2

# Guarantee: distance <= |F| / smallest curvature on the segment
for _ in range(40):
    s = rng.uniform(-0.5, 0.5)
    b1, b2 = rng.uniform(-0.02, 0.02, 2)
    x = np.array([-s - b1, -s + b1, s - b2, s + b2]) / 2
    shift = 100 * np.outer(trans_vec, trans_vec)
    lam = min(np.linalg.eigvalsh(hessian(t * x) + shift)[0]
              for t in np.linspace(0, 1, 11))
    assert lam > 0
    assert np.linalg.norm(x) <= np.linalg.norm(forces(x)) / lam * (1 + 1e-6)

# Share of registries that pass, and the barrier below which all pass
grid = (np.arange(20000) + 0.5) * a / 20000
scan = np.array([max_force(geometry(0, s)) for s in grid])
share = np.mean(scan < f)
assert abs(share - 2 / np.pi * np.arcsin(n * f * a / (np.pi * U))) < 1e-3
U_c = n * f * a / np.pi
U_weak = 0.01


def largest_over_registry(barrier):
    return max(max_force(geometry(0, s), barrier) for s in grid[::20])


assert largest_over_registry(0.99 * U_c) < f
assert largest_over_registry(1.01 * U_c) > f
weak_max = largest_over_registry(U_weak)
assert weak_max < f

# Steepest descent with a fixed step set by the stiffest mode
alpha = 0.5 / eig[-1]


def descend(x, tol, step=alpha, limit=100000):
    x = x.copy()
    move, drop = 0.0, 0.0
    for count in range(limit):
        F = forces(x)
        if np.max(np.abs(F)) < tol:
            return x, count, move, drop
        new = x + step * F
        move = np.max(np.abs(new - x))
        drop = energy(x) - energy(new)
        x = new
    raise RuntimeError("no convergence")


# The stability limit of the step: just below it decays, just above it grows
for factor, stable in ((1.9, True), (2.1, False)):
    x = geometry(1e-6, 0)
    for _ in range(40):
        x = x + factor / eig[-1] * forces(x)
    assert (abs(x[1] - x[0]) < 1e-6) == stable

b0, sA0, sB0 = 0.05, 0.8, 1.0
startA, startB = geometry(b0, sA0), geometry(b0, sB0)
xA, nA, moveA, dropA = descend(startA, f)
xB, nB, moveB, dropB = descend(startB, f)
sA, sB = slide_vec @ xA, slide_vec @ xB
assert abs(sA - s_err) < 1e-3
assert abs(sB - sB0) < 0.01 and max_force(xB) < f
assert abs(dropA / (alpha * np.sum(forces(xA)**2)) - 1) < 1e-2

# Tighter thresholds, continued from the first stop
delta = 0.01
f_need = K * delta / n
x1, n1, _, _ = descend(xA, 1e-3)
x2, n2, _, _ = descend(x1, f_need)
x3, n3, _, _ = descend(x2, 1e-4)
s_tight = slide_vec @ x2
assert abs(s_tight / delta - 1) < 1e-2
steps_law = np.log(10) / -np.log(1 - alpha * K)
assert abs((n2 + n3) / steps_law - 1) < 1e-2

# Diagnosis at the two false stops
HA, HB = hessian(xA), hessian(xB)
newtonA = slide_vec @ (np.linalg.pinv(HA, rcond=1e-6) @ forces(xA))
curvA = slide_vec @ HA @ slide_vec
curvB = slide_vec @ HB @ slide_vec
assert newtonA < 0 and abs(newtonA) > sA
assert curvA > 0 and curvB < 0

print(f"Morse depth D = {D:.1f} eV, beta = {beta:.1f} 1/angstrom")
print(f"Sliding barrier U = {U:.3f} eV per cell")
print(f"Sliding period a = {a:.2f} angstrom, atoms per layer n = {n}")
print(f"Force threshold f = {f:.3f} eV/angstrom")
print(f"Bond curvature k = {k:.2f} eV/angstrom^2")
print(f"Sliding curvature K = {K:.5f} eV/angstrom^2")
print(f"Hessian eigenvalue, sliding = {eig[1]:.5f} eV/angstrom^2")
print(f"Hessian eigenvalue, bond = {eig[-1]:.3f} eV/angstrom^2")
print(f"Bond error f/k = {f / k:.6f} angstrom")
print(f"Bond error, full forces = {b_err:.6f} angstrom")
print(f"Sliding error n*f/K = {n * f / K:.4f} angstrom")
print(f"Sliding error, full forces = {s_err:.4f} angstrom")
print(f"Ratio sliding/bond error, full forces = {s_err / b_err:.0f}")
print(f"Energy excess per bond = {e_bond:.3e} eV")
print(f"Sliding energy excess, harmonic = {(n*f)**2/(2*K):.5f} eV")
print(f"Sliding energy excess, full = {e_slide:.5f} eV")
print(f"Upper passing region starts at s = {s_upper:.4f} angstrom")
print(f"Barrier top at s = {a / 2:.3f} angstrom")
print(f"Share of registries that pass = {100 * share:.1f} percent")
print(f"Critical barrier U_c = {U_c:.5f} eV per cell")
print(f"Weak barrier = {U_weak:.3f} eV per cell")
print(f"Weak barrier, largest force = {weak_max:.5f} eV/angstrom")
print(f"Descent step alpha = {alpha:.5f} angstrom^2/eV")
print(f"Both starts: bond stretch = {b0:.3f} angstrom")
print(f"Both starts: largest force = {max_force(startA):.3f} (A), "
      f"{max_force(startB):.3f} (B) eV/angstrom")
print(f"Run A: start s = {sA0:.2f}, stop s = {sA:.4f} angstrom")
print(f"Run A: steps to threshold f = {nA}")
print(f"Run A: bond stretch at stop = {abs(xA[1]-xA[0]):.1e} angstrom")
print(f"Run A: last atomic move = {moveA:.2e} angstrom")
print(f"Run A: last energy drop = {dropA:.2e} eV")
print(f"Run A: energy still to gain = {energy(xA):.5f} eV")
print(f"Run A: sliding curvature at stop = {curvA:.5f} eV/angstrom^2")
print(f"Run A: Newton sliding step at stop = {newtonA:.4f} angstrom")
print(f"Run B: start s = {sB0:.2f}, stop s = {sB:.4f} angstrom")
print(f"Run B: steps to threshold f = {nB}")
print(f"Run B: largest force at stop = {max_force(xB):.5f} eV/angstrom")
print(f"Run B: energy still to gain = {energy(xB):.5f} eV")
print(f"Run B: sliding curvature at stop = {curvB:.5f} eV/angstrom^2")
print(f"Wanted sliding error = {delta:.3f} angstrom")
print(f"Threshold needed for it = {f_need:.3e} eV/angstrom")
print(f"Run A continued: s = {s_tight:.5f} angstrom")
print(f"Run A continued: extra steps = {n1 + n2}")
print(f"Steps from 1e-3 to 1e-4 eV/angstrom, counted = {n2 + n3}")
print(f"Steps for a factor 10, formula = {steps_law:.0f}")
print("ALL CHECKS PASSED")
```

Printed output:

```
Morse depth D = 5.0 eV, beta = 2.0 1/angstrom
Sliding barrier U = 0.020 eV per cell
Sliding period a = 2.50 angstrom, atoms per layer n = 2
Force threshold f = 0.010 eV/angstrom
Bond curvature k = 40.00 eV/angstrom^2
Sliding curvature K = 0.06317 eV/angstrom^2
Hessian eigenvalue, sliding = 0.06317 eV/angstrom^2
Hessian eigenvalue, bond = 80.000 eV/angstrom^2
Bond error f/k = 0.000250 angstrom
Bond error, full forces = 0.000250 angstrom
Sliding error n*f/K = 0.3166 angstrom
Sliding error, full forces = 0.3662 angstrom
Ratio sliding/bond error, full forces = 1464
Energy excess per bond = 1.251e-06 eV
Sliding energy excess, harmonic = 0.00317 eV
Sliding energy excess, full = 0.00394 eV
Upper passing region starts at s = 0.8838 angstrom
Barrier top at s = 1.250 angstrom
Share of registries that pass = 58.6 percent
Critical barrier U_c = 0.01592 eV per cell
Weak barrier = 0.010 eV per cell
Weak barrier, largest force = 0.00628 eV/angstrom
Descent step alpha = 0.00625 angstrom^2/eV
Both starts: bond stretch = 0.050 angstrom
Both starts: largest force = 1.734 (A), 1.730 (B) eV/angstrom
Run A: start s = 0.80, stop s = 0.3661 angstrom
Run A: steps to threshold f = 2930
Run A: bond stretch at stop = 0.0e+00 angstrom
Run A: last atomic move = 6.25e-05 angstrom
Run A: last energy drop = 2.50e-06 eV
Run A: energy still to gain = 0.00394 eV
Run A: sliding curvature at stop = 0.03826 eV/angstrom^2
Run A: Newton sliding step at stop = -0.5228 angstrom
Run B: start s = 1.00, stop s = 0.9990 angstrom
Run B: steps to threshold f = 11
Run B: largest force at stop = 0.00873 eV/angstrom
Run B: energy still to gain = 0.01808 eV
Run B: sliding curvature at stop = -0.05101 eV/angstrom^2
Wanted sliding error = 0.010 angstrom
Threshold needed for it = 3.158e-04 eV/angstrom
Run A continued: s = 0.01000 angstrom
Run A continued: extra steps = 9307
Steps from 1e-3 to 1e-4 eV/angstrom, counted = 5835
Steps for a factor 10, formula = 5831
ALL CHECKS PASSED
```
